# Why phosphorene is light along armchair and heavy along zigzag: test program

```python
# Two-hopping tight-binding model of phosphorene (energies eV, lengths Angstrom).
# x = armchair (period a), y = zigzag (period b); 4 atoms per cell, two sublayers.
# t1 = -tau < 0: two bonds per atom in a sublayer (projections d1, +-b/2);
# t2 > 0: one bond per atom between sublayers (projection d2 = a/2 - d1).
# Result under test, with D = t2 + 2 t1, beta = tau b^2/4, (hbar c)^2 = tau t2 a^2/2:
#  t2 > 2 tau: direct gap 2D at Gamma, m_x = hbar^2 D/(hbar c)^2, m_y = hbar^2/(2 beta),
#              m_y/m_x = (t2/D)(a/b)^2;
#  t2 < 2 tau: Dirac points (0, +-kD), cos(kD b/2) = t2/(2 tau), windings +-1,
#              hbar vx = t2 a/2, hbar vy = (b/2) sqrt(4 tau^2 - t2^2); they merge at t2 = 2 tau.
# The Hamiltonian is built by neighbour search on atomic coordinates, not from the formulas.
# eps: mirror-breaking t1(1 +- eps); tp: same-sublattice hopping between sublayers.
import numpy as np
from scipy import constants as sc
from scipy.optimize import root

t1, t2 = -1.22, 3.665
tau = -t1
a, b, d1, height = 4.4, 3.3, 1.5, 2.1
d2 = a/2 - d1
H2M = sc.hbar**2/(sc.m_e*sc.e)*1e20          # hbar^2/m_e in eV A^2
VEL = sc.e*1e-10/sc.hbar                     # eV A -> m/s
HARTREE = sc.physical_constants['Hartree energy in eV'][0]
beta = tau*b*b/4

def make_bonds(t2v, d1v=d1, eps=0.0, tp=0.0):
    # site order A, A', B, B'
    pos = np.array([[0, 0, height], [a/2, b/2, 0], [d1v, b/2, height], [a/2+d1v, 0, 0]])
    sub = [1, 1, -1, -1]
    out, count = [], [0]*4
    for i in range(4):
        for j in range(4):
            for n1 in range(-2, 3):
                for n2 in range(-2, 3):
                    d = pos[j] + np.array([n1*a, n2*b, 0]) - pos[i]
                    r, flat = np.linalg.norm(d), abs(d[2]) < 1e-9
                    if 0.1 < r < 2.5:
                        t = t1*(1 + eps*sub[i]*np.sign(d[1])) if flat else t2v
                        out.append((i, j, n1, n2, d[0], d[1], t))
                        count[i] += 1
                    elif tp and sub[i] == sub[j] and not flat and abs(d[0]) < 0.6*a and abs(d[1]) < 0.6*b:
                        out.append((i, j, n1, n2, d[0], d[1], tp))
    assert count == [3, 3, 3, 3]
    return out

def Hk(bonds, kx, ky, nx=0, ny=0):
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    H = np.zeros(kx.shape + (4, 4), complex)
    for i, j, _, _, dx, dy, t in bonds:
        H[..., i, j] += t*(1j*dx)**nx*(1j*dy)**ny*np.exp(1j*(kx*dx + ky*dy))
    return H

def bands(bonds, kx, ky):
    return np.linalg.eigvalsh(Hk(bonds, kx, ky))

def f_even(bonds, kx, ky):
    return Hk(bonds, kx, ky)[..., :2, 2:].sum(axis=(-1, -2))/2

def curvature(bonds, n, h):
    e0 = bands(bonds, 0, 0)[n]
    return ((bands(bonds, h, 0)[n] + bands(bonds, -h, 0)[n] - 2*e0)/h**2,
            (bands(bonds, 0, h)[n] + bands(bonds, 0, -h)[n] - 2*e0)/h**2)

def loop(bonds, cy, r, n=600):
    th = 2*np.pi*np.arange(n)/n
    kx, ky = r*np.cos(th), cy + r*np.sin(th)
    f = f_even(bonds, kx, ky)
    wind = np.angle(np.roll(f, -1)/f).sum()/(2*np.pi)
    u = np.linalg.eigh(Hk(bonds, kx, ky))[1][:, :, 1]
    berry = abs(np.angle(np.prod(np.sum(u.conj()*np.roll(u, -1, axis=0), axis=1))))
    return wind, berry

def vortex_count(bonds):
    X, Y = np.meshgrid(np.linspace(-np.pi/a, np.pi/a, 60), np.linspace(-np.pi/b, np.pi/b, 62), indexing='ij')
    g = np.linalg.det(Hk(bonds, X, Y)[..., :2, 2:])
    c = [g[:-1, :-1], g[1:, :-1], g[1:, 1:], g[:-1, 1:]]
    w = np.rint(sum(np.angle(c[(m+1) % 4]/c[m]) for m in range(4))/(2*np.pi))
    return int(np.abs(w).sum()), int(w.sum())

def close(x, y, tol):
    return abs(x - y) <= tol*abs(y)

P = make_bonds(t2)
D = t2 + 2*t1
hc2 = tau*t2*a*a/2

# real-space periodic supercell against the closed-form bands
N1, N2 = 5, 6
for tv in (t2, -t2, 1.7):
    Hs = np.zeros((4*N1*N2, 4*N1*N2))
    for i, j, n1, n2, _, _, t in make_bonds(tv):
        for p in range(N1):
            for q in range(N2):
                Hs[4*(p*N2+q)+i, 4*(((p+n1) % N1)*N2 + (q+n2) % N2)+j] += t
    ref = []
    for p in range(N1):
        for q in range(N2):
            kx, C = 2*np.pi*p/(N1*a), np.cos(np.pi*q/N2)
            for s in (1, -1):
                T = s*abs(tv)
                e = np.sqrt((T - 2*tau*C)**2 + 8*tau*T*C*np.sin(kx*a/4)**2)
                ref += [e, -e]
    assert np.max(np.abs(np.linalg.eigvalsh(Hs) - np.sort(ref))) < 1e-10

# glide symmetry decouples even and odd combinations
rng = np.random.default_rng(1)
U = np.array([[1, 1, 0, 0], [0, 0, 1, 1], [1, -1, 0, 0], [0, 0, 1, -1]])/np.sqrt(2)
for kx, ky in rng.uniform(-1, 1, (20, 2)):
    M = U @ Hk(P, kx, ky) @ U.T
    assert np.abs(M[:2, 2:]).max() < 1e-12
    assert abs(M[0, 1] - (2*t1*np.cos(ky*b/2)*np.exp(1j*kx*d1) + t2*np.exp(-1j*kx*d2))) < 1e-12

# global gap and its position, both signs of t2
X, Y = np.meshgrid(np.linspace(-np.pi/a, np.pi/a, 41), np.linspace(-np.pi/b, np.pi/b, 61), indexing='ij')
for tv in (2.6, t2, -t2, 6.0):
    E = bands(make_bonds(tv), X, Y)
    assert close(E[..., 2].min() - E[..., 1].max(), 2*abs(tv) + 4*t1, 1e-10)
    assert np.unravel_index(E[..., 2].argmin(), X.shape) == (20, 30)
    assert np.unravel_index(E[..., 1].argmax(), X.shape) == (20, 30)
E0 = bands(P, 0, 0)
gap = E0[2] - E0[1]

# masses by finite differences, gapped side
gapped = []
for tv in (2.5, 3.0, t2, 6.0, 1000.0):
    Dv = tv + 2*t1
    for d1v in (1.3, d1):
        B = make_bonds(tv, d1v)
        cx, cy = curvature(B, 2, 1e-3*min(1, Dv))
        hx, hy = curvature(B, 1, 1e-3*min(1, Dv))
        assert close(cx, tau*tv*a*a/(2*Dv), 1e-4) and close(cy, 2*beta, 1e-4)
        assert close(-hx, cx, 1e-4) and close(-hy, cy, 1e-4)
        assert close(cx/cy, tv/Dv*(a/b)**2, 2e-4)
    gapped.append((tv, Dv, H2M/cx, H2M/cy, cx/cy))
assert close(gapped[-1][4], (a/b)**2, 5e-3)
cx, cy = curvature(P, 2, 1e-3)

# Dirac side: positions, velocities, windings
dirac = []
for tv in (1.22, 2.0, 2.4, 2.43):
    B = make_bonds(tv)
    E = np.where(Y > 0.01, bands(B, X, Y)[..., 2], 1e9)
    ij = np.unravel_index(E.argmin(), E.shape)
    sol = root(lambda k: [f_even(B, *k).real, f_even(B, *k).imag], [X[ij] + 0.003, Y[ij]], tol=1e-12).x
    assert bands(B, *sol)[2] < 1e-9 and abs(sol[0]) < 1e-9
    kD, h = sol[1], 1e-5
    assert close(kD, 2/b*np.arccos(tv/(2*tau)), 1e-7)
    vx = (bands(B, h, kD)[2] + bands(B, -h, kD)[2])/(2*h)
    vy = (bands(B, 0, kD+h)[2] + bands(B, 0, kD-h)[2])/(2*h)
    assert close(vx, tv*a/2, 1e-4) and close(vy, b/2*np.sqrt(4*tau**2 - tv**2), 1e-4)
    (wp, bp), (wm, bm) = loop(B, kD, 0.02), loop(B, -kD, 0.02)
    assert abs(wp - 1) < 1e-6 and abs(wm + 1) < 1e-6
    assert abs(bp - np.pi) < 1e-6 and abs(bm - np.pi) < 1e-6
    dirac.append((tv, kD, vx, vy, wp, wm, bp))
k_approx = np.sqrt(-(2.43 + 2*t1)/beta)
assert close(dirac[-1][1], k_approx, 1e-3)
for tv in (2.4, 2.43, 2.6, t2):
    w, ph = loop(make_bonds(tv), 0.0, 0.3)
    assert abs(w) < 1e-6 and ph < 1e-6
counts = [vortex_count(make_bonds(tv)) for tv in (1.22, 2.0, 2.6, t2)]
assert counts == [(2, 0), (2, 0), (0, 0), (0, 0)]

# merging point: linear along x, quadratic along y
Bm, k = make_bonds(2*tau), 1e-3
px = np.log2(bands(Bm, 2*k, 0)[2]/bands(Bm, k, 0)[2])
py = np.log2(bands(Bm, 0, 2*k)[2]/bands(Bm, 0, k)[2])
assert abs(px - 1) < 1e-3 and abs(py - 2) < 1e-3
v_merge = bands(Bm, k, 0)[2]/k
assert close(v_merge, tau*a, 1e-4) and close(bands(Bm, 0, k)[2]/k**2, beta, 1e-4)

# small-k form has a fourth-order error in E^2
def small_k2(kx, ky):
    return (D + beta*ky**2)**2 + hc2*kx**2
for ang in (0.0, 0.7, np.pi/2):
    err = [bands(P, s*np.cos(ang), s*np.sin(ang))[2]**2 - small_k2(s*np.cos(ang), s*np.sin(ang)) for s in (0.04, 0.02)]
    assert abs(err[0]/err[1] - 16) < 0.3
for ky in (0.2, 0.6, 0.9):
    assert close(bands(P, 0, ky)[2], t2 - 2*tau*np.cos(ky*b/2), 1e-12)

# k.p sum over states at Gamma
def kp(bonds, axis):
    e, V = np.linalg.eigh(Hk(bonds, 0, 0))
    H1 = V.conj().T @ Hk(bonds, 0, 0, 1-axis, axis) @ V
    H2 = V.conj().T @ Hk(bonds, 0, 0, 2*(1-axis), 2*axis) @ V
    terms = [2*abs(H1[2, n])**2/(e[2] - e[n]) if n != 2 else 0.0 for n in range(4)]
    return H2[2, 2].real, terms
for d1v in (1.3, d1):
    dr, tm = kp(make_bonds(t2, d1v), 0)
    d2v = a/2 - d1v
    assert close(dr + sum(tm), cx, 1e-4) and abs(tm[0]) + abs(tm[3]) < 1e-12
    assert close(tm[1], (2*tau*d1v + t2*d2v)**2/D, 1e-10) and close(dr, 2*tau*d1v**2 - t2*d2v**2, 1e-10)
dirx, tx = kp(P, 0)
diry, ty = kp(P, 1)
assert np.abs(Hk(P, 0, 0, 0, 1)).max() < 1e-12 and close(diry, cy, 1e-4)

# broken mirror gives the zigzag curvature a 1/D term
eps = 0.3
for tv in (2.6, t2):
    B, Dv = make_bonds(tv, eps=eps), tv + 2*t1
    cyb = curvature(B, 2, 1e-3*min(1, Dv))[1]
    assert close(cyb, 2*beta + (eps*tau*b)**2/Dv, 1e-4)
    assert close(kp(B, 1)[1][1], (eps*tau*b)**2/Dv, 1e-10)

# same-sublattice hopping breaks electron-hole symmetry
tp = -0.1
B = make_bonds(t2, tp=tp)
ex, ey = curvature(B, 2, 1e-3)
hx, hy = curvature(B, 1, 1e-3)
Ep = bands(B, 0, 0)
assert close(Ep[2] - Ep[1], 2*D, 1e-10)
assert close(ex, hc2/D - tp*a*a, 1e-4) and close(ey, 2*beta - tp*b*b, 1e-4)
assert close(-hx, hc2/D + tp*a*a, 1e-4) and close(-hy, 2*beta + tp*b*b, 1e-4)

print(f"t1 = {t1} eV, t2 = {t2} eV, t2/tau = {t2/tau:.4f}, merging at t2 = {2*tau:.3f} eV")
print(f"a = {a} A, b = {b} A, d1 = {d1} A, d2 = {d2:.1f} A, height = {height} A (rough)")
print(f"hbar^2/m_e = {H2M:.4f} eV A^2")
print("Gamma levels = " + ", ".join(f"{x:.4f}" for x in E0) + " eV")
print(f"D = {D:.4f} eV, gap = {gap:.4f} eV = {gap/HARTREE:.5f} hartree")
print(f"beta = {beta:.4f} eV A^2, (hbar c)^2 = {hc2:.3f} eV^2 A^2")
print(f"hbar c = {np.sqrt(hc2):.4f} eV A, c = {np.sqrt(hc2)*VEL:.3e} m/s")
print(f"curvature x = {cx:.3f} eV A^2, curvature y = {cy:.3f} eV A^2")
print(f"m_x = {H2M/cx:.4f} m_e, m_y = {H2M/cy:.4f} m_e, m_y/m_x = {cx/cy:.3f}")
print(f"t2/D = {t2/D:.4f}, (a/b)^2 = {(a/b)**2:.4f}")
print(f"k.p x: direct {dirx:.3f}, interband {sum(tx):.3f} eV A^2")
print(f"k.p y: direct {diry:.3f}, interband {sum(ty):.3f} eV A^2")
print(f"interband velocity element x: 2 tau d1 + t2 d2 = {np.sqrt(tx[1]*D):.4f} eV A")
k = 0.1
print(f"E - D at kx = {k} 1/A: exact {bands(P,k,0)[2]-D:.4f}, parabola {cx*k*k/2:.4f}, small-k {np.sqrt(small_k2(k,0))-D:.4f} eV")
print(f"E - D at ky = {k} 1/A: exact {bands(P,0,k)[2]-D:.4f}, parabola {cy*k*k/2:.4f}, small-k {np.sqrt(small_k2(0,k))-D:.4f} eV")
print("Dirac side: t2 (eV), kD (1/A), hbar vx, hbar vy (eV A), windings, Berry phase/pi")
for r in dirac:
    print(f"  {r[0]:.3f}  {r[1]:.5f}  {r[2]:.4f}  {r[3]:.4f}  {r[4]:+.0f} {r[5]:+.0f}  {r[6]/np.pi:.3f}")
print(f"sqrt(-D/beta) at t2 = 2.43 eV: {k_approx:.5f} 1/A")
print(f"zeros in zone for t2 = 1.22, 2.0, 2.6, {t2} eV: {[c[0] for c in counts]}")
print(f"merging: exponent x {px:.4f}, exponent y {py:.4f}, hbar vx = {v_merge:.4f} eV A")
print("gapped side: t2 (eV), gap (eV), m_x, m_y (m_e), m_y/m_x")
for r in gapped:
    print(f"  {r[0]:.3f}  {2*r[1]:.3f}  {r[2]:.4f}  {r[3]:.4f}  {r[4]:.3f}")
print(f"mirror broken, eps = {eps}: curvature y = {cyb:.3f} eV A^2, extra = {cyb-cy:.3f} eV A^2, m_y from curvature y alone (not a principal mass) = {H2M/cyb:.4f} m_e")
print(f"tp = {tp} eV: gap = {Ep[2]-Ep[1]:.4f} eV, shifts -tp a^2 = {-tp*a*a:.3f}, -tp b^2 = {-tp*b*b:.3f} eV A^2")
print(f"  electron m_x = {H2M/ex:.4f}, m_y = {H2M/ey:.4f} m_e")
print(f"  hole m_x = {-H2M/hx:.4f}, m_y = {-H2M/hy:.4f} m_e")
print("all assertions hold")
```

Output:

```
t1 = -1.22 eV, t2 = 3.665 eV, t2/tau = 3.0041, merging at t2 = 2.440 eV
a = 4.4 A, b = 3.3 A, d1 = 1.5 A, d2 = 0.7 A, height = 2.1 A (rough)
hbar^2/m_e = 7.6200 eV A^2
Gamma levels = -6.1050, -1.2250, 1.2250, 6.1050 eV
D = 1.2250 eV, gap = 2.4500 eV = 0.09004 hartree
beta = 3.3214 eV A^2, (hbar c)^2 = 43.282 eV^2 A^2
hbar c = 6.5789 eV A, c = 9.995e+05 m/s
curvature x = 35.332 eV A^2, curvature y = 6.643 eV A^2
m_x = 0.2157 m_e, m_y = 1.1471 m_e, m_y/m_x = 5.319
t2/D = 2.9918, (a/b)^2 = 1.7778
k.p x: direct 3.694, interband 31.638 eV A^2
k.p y: direct 6.643, interband 0.000 eV A^2
interband velocity element x: 2 tau d1 + t2 d2 = 6.2255 eV A
E - D at kx = 0.1 1/A: exact 0.1649, parabola 0.1767, small-k 0.1655 eV
E - D at ky = 0.1 1/A: exact 0.0331, parabola 0.0332, small-k 0.0332 eV
Dirac side: t2 (eV), kD (1/A), hbar vx, hbar vy (eV A), windings, Berry phase/pi
  1.220  0.63467  2.6840  3.4866  +1 -1  1.000
  2.000  0.36967  4.4000  2.3062  +1 -1  1.000
  2.400  0.10989  5.2800  0.7260  +1 -1  1.000
  2.430  0.05489  5.3460  0.3641  +1 -1  1.000
sqrt(-D/beta) at t2 = 2.43 eV: 0.05487 1/A
zeros in zone for t2 = 1.22, 2.0, 2.6, 3.665 eV: [2, 2, 0, 0]
merging: exponent x 1.0000, exponent y 2.0000, hbar vx = 5.3680 eV A
gapped side: t2 (eV), gap (eV), m_x, m_y (m_e), m_y/m_x
  2.500  0.120  0.0155  1.1471  74.074
  3.000  1.120  0.1204  1.1471  9.524
  3.665  2.450  0.2157  1.1471  5.319
  6.000  7.120  0.3828  1.1471  2.996
  1000.000  1995.120  0.6437  1.1471  1.782
mirror broken, eps = 0.3: curvature y = 7.834 eV A^2, extra = 1.191 eV A^2, m_y from curvature y alone (not a principal mass) = 0.9727 m_e
tp = -0.1 eV: gap = 2.4500 eV, shifts -tp a^2 = 1.936, -tp b^2 = 1.089 eV A^2
  electron m_x = 0.2045, m_y = 0.9855 m_e
  hole m_x = 0.2282, m_y = 1.3720 m_e
all assertions hold
```
